# Falling Resistivity in Ultrathin NbP Films: What a Two-Channel Fit Assumes: test program

```python
"""
Result under test: for sheet conductance G(t), apparent resistivity rho=t/G
falls on thinning exactly when G-t*dG/dt is positive.  A straight-line fit
G=G_s+sigma_b*t measures the surface conductance G_s only if G_s is constant.
t: film thickness; sigma_b: bulk conductivity; d: depth of surface channel;
G_inf: surface conductance of a thick film, both surfaces together.
All quantities are in SI units unless a name or a printed label says otherwise.
The synthetic film is a model, not measured NbP data.
"""
import numpy as np
from scipy.constants import e, h
from scipy.optimize import minimize_scalar
from scipy.special import ellipe

nm = 1e-9
sigma_b = 5e5
G_inf = 4e-3
d = 2 * nm
sigma_1 = G_inf / (2 * d)
mean_free_path = 2 * nm
nodes, weights = np.polynomial.legendre.leggauss(400)
x = (nodes + 1) / 2
w = weights / 2


def sheet_conductance(t, bulk=sigma_b):
    """Integrate the local conductivity across the film."""
    z = t * x
    local = bulk + sigma_1 * (np.exp(-z / d) + np.exp(-(t - z) / d))
    return t * np.dot(w, local)


def surface_formula(t):
    return G_inf * (1 - np.exp(-t / d))


def surface_slope(t):
    return G_inf / d * np.exp(-t / d)


def resistivity(t):
    return t / sheet_conductance(t)


def line_fit(thicknesses, conductances):
    """Return intercept and slope of an unweighted straight-line fit."""
    slope, intercept = np.polyfit(thicknesses / nm, conductances, 1)
    return intercept, slope / nm


def diffuse_bulk_conductance(t):
    """Boltzmann solution for fully diffuse surfaces, by double quadrature."""
    z = t * x[:, None]
    mu = x[None, :]
    loss = np.exp(-z / (mean_free_path * mu))
    loss = loss + np.exp(-(t - z) / (mean_free_path * mu))
    local = 0.75 * ((1 - mu**2) * (2 - loss)) @ w
    return sigma_b * t * np.dot(w, local)


# Integrated surface conductance and the local slope of resistivity
for t in np.array([0.5, 1, 2, 5, 20, 80]) * nm:
    total = sheet_conductance(t)
    assert np.isclose(total - sigma_b * t, surface_formula(t), rtol=1e-9)
    step = 1e-4 * t
    numerical = (resistivity(t + step) - resistivity(t - step)) / (2 * step)
    tangent_intercept = surface_formula(t) - t * surface_slope(t)
    assert np.isclose(numerical, tangent_intercept / total**2, rtol=1e-5)
    assert numerical > 0

rho_limit = 1 / (sigma_b + 2 * sigma_1)
assert np.isclose(resistivity(1e-4 * nm), rho_limit, rtol=1e-4)

# A narrow-window fit must return the tangent, not the surface conductance
t_mid = 4 * nm
narrow = np.array([3.95, 4.0, 4.05]) * nm
narrow_G = np.array([sheet_conductance(t) for t in narrow])
narrow_intercept, narrow_slope = line_fit(narrow, narrow_G)
expected_intercept = surface_formula(t_mid) - t_mid * surface_slope(t_mid)
expected_slope = sigma_b + surface_slope(t_mid)
assert np.isclose(narrow_intercept, expected_intercept, rtol=1e-3)
assert np.isclose(narrow_slope, expected_slope, rtol=1e-3)

# Constant-surface fits in two thickness windows
thin = np.array([2, 3, 4, 5, 6]) * nm
thick = np.array([20, 40, 60, 80]) * nm
thin_G = np.array([sheet_conductance(t) for t in thin])
thick_G = np.array([sheet_conductance(t) for t in thick])
thin_Gs, thin_sigma = line_fit(thin, thin_G)
thick_Gs, thick_sigma = line_fit(thick, thick_G)
thin_residual = thin_Gs + thin_sigma * thin - thin_G
thin_misfit = np.max(np.abs(thin_residual / thin_G))
r_squared = 1 - np.sum(thin_residual**2) / np.sum((thin_G - thin_G.mean())**2)
assert np.isclose(thick_Gs, G_inf, rtol=1e-3)
assert np.isclose(thick_sigma, sigma_b, rtol=1e-3)
assert thin_Gs < 0.6 * G_inf and thin_sigma > 1.5 * sigma_b
assert thin_misfit < 0.05

t_small, t_large = 1 * nm, 80 * nm
rho_small_predicted = t_small / (thick_Gs + thick_sigma * t_small)
rho_large_predicted = t_large / (thin_Gs + thin_sigma * t_large)
assert rho_small_predicted < resistivity(t_small)
assert rho_large_predicted < resistivity(t_large)

# A surface channel that collapses faster than thickness reverses the trend
collapse_length = 3 * nm


def collapse_resistivity(t, bulk):
    surface = G_inf * t**2 / (t**2 + collapse_length**2)
    return t / (bulk * t + surface)


minima = []
for bulk in (sigma_b, 4 * sigma_b):
    found = minimize_scalar(
        lambda t_nm: 1e6 * collapse_resistivity(t_nm * nm, bulk),
        bounds=(0.5, 20), method="bounded", options={"xatol": 1e-7})
    minima.append(found.x)
    assert np.isclose(found.x, collapse_length / nm, rtol=1e-4)
assert collapse_resistivity(1 * nm, sigma_b) > collapse_resistivity(
    collapse_length, sigma_b)

# Diffuse boundaries alone raise resistivity and lower the fitted intercept
diffuse_t = np.array([1, 2, 4, 8, 20, 80]) * nm
diffuse_rho = np.array([t / diffuse_bulk_conductance(t) for t in diffuse_t])
assert np.all(np.diff(diffuse_rho) < 0)
diffuse_thick_G = np.array([diffuse_bulk_conductance(t) for t in thick])
net_intercept, _ = line_fit(thick, G_inf + diffuse_thick_G)
boundary_shift = -3 * sigma_b * mean_free_path / 8
assert np.isclose(net_intercept - G_inf, boundary_shift, rtol=2e-3)

# Surface conductance from a thermal Boltzmann integral on an elliptic cone.
# Here e=hbar=1, Fermi energy=1, mean free path=1, so e^2/h=1/(2*pi).
count, k_max, temperature = 1000, 2.5, 0.05
dk = 2 * k_max / count
k = -k_max + (np.arange(count) + 0.5) * dk
kx, ky = np.meshgrid(k, k, indexing="ij")
energy = np.sqrt(kx**2 + 4 * ky**2)
vx, vy = kx / energy, 4 * ky / energy
speed = np.sqrt(vx**2 + vy**2)
thermal = 1 / (4 * temperature * np.cosh((energy - 1) / (2 * temperature))**2)
gxx = np.sum(vx**2 / speed * thermal) * dk**2 / (4 * np.pi**2)
gyy = np.sum(vy**2 / speed * thermal) * dk**2 / (4 * np.pi**2)
perimeter = 4 * ellipe(0.75)
arc_formula = perimeter / (2 * np.pi * 4 * np.pi)
assert np.isclose((gxx + gyy) / 2, arc_formula, rtol=1e-3)

quantum = e**2 / h
contour_length = 20 / nm
required_path = 4 * np.pi * (G_inf / 2) / (quantum * contour_length)

print("MODEL INPUTS")
print(f"bulk resistivity = {1e9 / sigma_b:.0f} nOhm m")
print(f"bulk conductivity = {sigma_b:.3e} S/m")
print(f"thick-film surface conductance, both surfaces = {1e3*G_inf:.3f} mS")
print(f"surface-channel depth d = {d / nm:.1f} nm")
print(f"local surface conductivity sigma_1 = {sigma_1:.3e} S/m")
print(f"equal-current thickness for constant G_s = {G_inf/sigma_b/nm:.2f} nm")
print("SYNTHETIC FILMS: t (nm), G_s (mS), G (mS), rho (nOhm m)")
for t in np.concatenate(([1 * nm], thin, thick)):
    total = sheet_conductance(t)
    surface = total - sigma_b * t
    print(f"{t/nm:5.1f} {1e3*surface:8.4f} {1e3*total:9.4f} {1e9*t/total:9.1f}")
print(f"zero-thickness resistivity limit = {1e9 * rho_limit:.1f} nOhm m")
print(f"resistivity at 2 nm, converted = {1e8*resistivity(2*nm):.2f} uOhm cm")
print(f"resistivity at 80 nm, converted = {1e8*resistivity(80*nm):.2f} uOhm cm")
print("CONSTANT-SURFACE FITS")
print(f"2-6 nm fit: G_s = {1e3 * thin_Gs:.4f} mS")
print(f"2-6 nm fit: bulk conductivity = {thin_sigma:.4e} S/m")
print(f"2-6 nm fit: bulk resistivity = {1e9 / thin_sigma:.1f} nOhm m")
print(f"2-6 nm fit: largest relative misfit = {100 * thin_misfit:.2f} percent")
print(f"2-6 nm fit: R squared = {r_squared:.4f} (no unit)")
print(f"20-80 nm fit: G_s = {1e3 * thick_Gs:.4f} mS")
print(f"20-80 nm fit: bulk resistivity = {1e9 / thick_sigma:.1f} nOhm m")
print(f"thick fit predicts at 1 nm: {1e9*rho_small_predicted:.1f} nOhm m")
print(f"thin fit predicts at 80 nm: {1e9*rho_large_predicted:.1f} nOhm m")
print(f"tangent intercept at 4 nm = {1e3 * expected_intercept:.4f} mS")
print(f"tangent slope at 4 nm = {expected_slope:.4e} S/m")
print("COLLAPSING SURFACE CHANNEL")
print(f"collapse length a = {collapse_length / nm:.1f} nm")
print(f"minimum position, original bulk = {minima[0]:.4f} nm")
print(f"minimum position, fourfold bulk conductivity = {minima[1]:.4f} nm")
for t in np.array([1, 3, 10]) * nm:
    value = 1e9 * collapse_resistivity(t, sigma_b)
    print(f"resistivity at {t/nm:.0f} nm, original bulk = {value:.1f} nOhm m")
print("DIFFUSE BOUNDARIES AND SURFACE MEAN FREE PATH")
print(f"bulk mean free path = {mean_free_path / nm:.1f} nm")
print(f"diffuse bulk-only resistivity at 2 nm = {1e9*diffuse_rho[1]:.1f} nOhm m")
print(f"boundary shift of intercept = {1e3 * boundary_shift:.4f} mS")
print(f"net intercept with constant G_s = {1e3 * net_intercept:.4f} mS")
print(f"conductance quantum e^2/h = {1e6 * quantum:.4f} uS")
print(f"G_inf divided by e^2/h = {G_inf / quantum:.2f} (no unit)")
print(f"contour length per surface = {contour_length * nm:.1f} nm^-1")
print(f"required surface mean free path = {required_path / nm:.2f} nm")
print("checks complete")
```

Printed output:

```
MODEL INPUTS
bulk resistivity = 2000 nOhm m
bulk conductivity = 5.000e+05 S/m
thick-film surface conductance, both surfaces = 4.000 mS
surface-channel depth d = 2.0 nm
local surface conductivity sigma_1 = 1.000e+06 S/m
equal-current thickness for constant G_s = 8.00 nm
SYNTHETIC FILMS: t (nm), G_s (mS), G (mS), rho (nOhm m)
  1.0   1.5739    2.0739     482.2
  2.0   2.5285    3.5285     566.8
  3.0   3.1075    4.6075     651.1
  4.0   3.4587    5.4587     732.8
  5.0   3.6717    6.1717     810.2
  6.0   3.8009    6.8009     882.2
 20.0   3.9998   13.9998    1428.6
 40.0   4.0000   24.0000    1666.7
 60.0   4.0000   34.0000    1764.7
 80.0   4.0000   44.0000    1818.2
zero-thickness resistivity limit = 400.0 nOhm m
resistivity at 2 nm, converted = 56.68 uOhm cm
resistivity at 80 nm, converted = 181.82 uOhm cm
CONSTANT-SURFACE FITS
2-6 nm fit: G_s = 2.0699 mS
2-6 nm fit: bulk conductivity = 8.1089e+05 S/m
2-6 nm fit: bulk resistivity = 1233.2 nOhm m
2-6 nm fit: largest relative misfit = 4.62 percent
2-6 nm fit: R squared = 0.9881 (no unit)
20-80 nm fit: G_s = 3.9998 mS
20-80 nm fit: bulk resistivity = 2000.0 nOhm m
thick fit predicts at 1 nm: 222.2 nOhm m
thin fit predicts at 80 nm: 1195.1 nOhm m
tangent intercept at 4 nm = 2.3760 mS
tangent slope at 4 nm = 7.7067e+05 S/m
COLLAPSING SURFACE CHANNEL
collapse length a = 3.0 nm
minimum position, original bulk = 3.0000 nm
minimum position, fourfold bulk conductivity = 3.0000 nm
resistivity at 1 nm, original bulk = 1111.1 nOhm m
resistivity at 3 nm, original bulk = 857.1 nOhm m
resistivity at 10 nm, original bulk = 1153.4 nOhm m
DIFFUSE BOUNDARIES AND SURFACE MEAN FREE PATH
bulk mean free path = 2.0 nm
diffuse bulk-only resistivity at 2 nm = 2924.6 nOhm m
boundary shift of intercept = -0.3750 mS
net intercept with constant G_s = 3.6250 mS
conductance quantum e^2/h = 38.7405 uS
G_inf divided by e^2/h = 103.25 (no unit)
contour length per surface = 20.0 nm^-1
required surface mean free path = 32.44 nm
checks complete
```
